# Outside the Spinodal Is Not Necessarily Stable: A Model Hafnium Silicate: a numerical check

```python
"""
Result under test: a symmetric regular solution with interaction 40 kJ/mol at
1273 K is metastable at mole fraction 0.10: small fluctuations cost free energy,
but separation into two phases lowers it.

Symbols
  x      mole fraction of HfO2 in amorphous (HfO2)x(SiO2)1-x
  omega  interaction energy, J/mol;  chi = omega/(R T)
  g(x)   omega x(1-x) + R T [x ln x + (1-x) ln(1-x)], J/mol
  f(x)   g/(R T);  lengths in the diffusion and nucleus models are in units of
         the gradient length ell, with energy density f + (ell^2/2)|grad x|^2
"""
import math
import numpy as np
from scipy.constants import R, k as k_B, N_A
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import xlogy

omega, T, x0 = 40e3, 1273.0, 0.10
RT = R * T
chi = omega / RT
molar_volume = 25e-6       # m^3/mol, rough
sigma = 0.10               # J/m^2, rough
crystal_gain = 30e3        # J/mol, rough
film = 4e-9                # m
T_use = 400.0              # K


def g(x, temp=T, w=omega, asym=0.0):
    mixing = R * temp * (xlogy(x, x) + xlogy(1 - x, 1 - x))
    return x * (1 - x) * (w + asym * (1 - 2 * x)) + mixing


def slope(x):
    return omega * (1 - 2 * x) + RT * math.log(x / (1 - x))


def curvature_fd(x, h=1e-4, **kw):
    return (g(x + h, **kw) - 2 * g(x, **kw) + g(x - h, **kw)) / h**2


def hull_gap(xs, gs):
    """Ends of the widest straight piece of the lower convex hull."""
    hull = []
    for p in zip(xs.tolist(), gs.tolist()):
        while len(hull) > 1:
            (xa, ga), (xb, gb) = hull[-2], hull[-1]
            if (xb - xa) * (p[1] - ga) - (gb - ga) * (p[0] - xa) > 0:
                break
            hull.pop()
        hull.append(p)
    hx = np.array([p[0] for p in hull])
    i = int(np.argmax(np.diff(hx)))
    return hx[i], hx[i + 1]


def grid_spinodal(xs, gs):
    """First composition at which the sampled curve turns concave."""
    return xs[1 + int(np.argmax(np.diff(gs, 2) < 0))]


# ---------- local and global boundaries ----------
grid = np.linspace(0.0, 1.0, 20001)
x_spin = 0.5 * (1 - math.sqrt(1 - 2 * RT / omega))
x_bin = brentq(slope, 1e-12, x_spin)
T_crit = omega / (2 * R)
curv = RT / (x0 * (1 - x0)) - 2 * omega
assert abs(curvature_fd(x0) / curv - 1) < 1e-4
assert abs(grid_spinodal(grid, g(grid)) - x_spin) < 2e-4
hull_left, hull_right = hull_gap(grid, g(grid))
assert abs(hull_left - x_bin) < 1e-4
assert abs(hull_right - (1 - x_bin)) < 1e-4
assert np.all(np.diff(g(grid, temp=1.01 * T_crit), 2) > 0)
assert np.any(np.diff(g(grid, temp=0.99 * T_crit), 2) < 0)
assert x_bin < x0 < x_spin

# ---------- brute-force search over all two-phase splits ----------
poor = np.linspace(0.0002, 0.0998, 499)[:, None]
rich = np.linspace(0.1005, 0.9995, 1799)[None, :]
share = (x0 - poor) / (rich - poor)
split = (1 - share) * g(poor) + share * g(rich)
gain = g(x0) - g(x_bin)
rich_share = (x0 - x_bin) / (1 - 2 * x_bin)
best = np.unravel_index(np.argmin(split), split.shape)
assert abs((g(x0) - split[best]) - gain) < 0.02
assert abs(share[best] - rich_share) < 1e-3
assert g(x0) > 0 > g(x_bin)
assert g(x0 - 0.02) + g(x0 + 0.02) > 2 * g(x0)
assert g(0.28) + g(0.32) < 2 * g(0.30)


def above_tangent(x):
    return g(x) - g(x0) - slope(x0) * (x - x0)


x_cross = brentq(above_tangent, x_spin, 0.9)
useful = np.any(split < g(x0), axis=0)
assert abs(rich[0, useful].min() - x_cross) < 2e-3
x_nuc = brentq(lambda x: slope(x) - slope(x0), 1 - x_spin, 1 - 1e-12)
drive = -above_tangent(x_nuc)
assert abs(np.max(-above_tangent(grid)) - drive) < 0.1

# ---------- windows of temperature and interaction ----------
log_ratio = math.log((1 - x0) / x0)
T_low = 2 * omega * x0 * (1 - x0) / R
T_high = omega * (1 - 2 * x0) / (R * log_ratio)
w_low = RT * log_ratio / (1 - 2 * x0)
w_high = RT / (2 * x0 * (1 - x0))
assert abs(grid_spinodal(grid, g(grid, temp=T_low)) - x0) < 2e-4
assert abs(hull_gap(grid, g(grid, temp=T_high))[0] - x0) < 2e-4
assert abs(hull_gap(grid, g(grid, w=w_low))[0] - x0) < 2e-4
assert abs(grid_spinodal(grid, g(grid, w=w_high)) - x0) < 2e-4
curv_use = curvature_fd(x0, temp=T_use)
assert curv_use < 0

# ---------- neglected: asymmetry and crystallization ----------
asym_limit = curv / (6 - 12 * x0)
assert abs(curvature_fd(x0, asym=asym_limit)) < 1e-3 * curv
asym_edges = {}
for asym in (-5e3, 5e3):
    curve = g(grid, asym=asym)
    asym_edges[asym] = (hull_gap(grid, curve)[0], grid_spinodal(grid, curve))
    assert asym_edges[asym][0] < x0 < asym_edges[asym][1]
x_sol = brentq(lambda x: RT * math.log(x) + omega * (1 - x)**2 + crystal_gain,
               1e-9, x_spin)
with_crystal = g(grid)
with_crystal[-1] = -crystal_gain
assert abs(hull_gap(grid, with_crystal)[0] - x_sol) < 1e-4
assert x_sol < x_bin

# ---------- conserved diffusion with gradient energy, one dimension ----------
n, h = 192, 0.25
length = n * h
eye = np.eye(n)
lap = (np.roll(eye, 1, axis=0) + np.roll(eye, -1, axis=0) - 2 * eye) / h**2


def rate(t, c):
    c_safe = np.clip(c, 1e-9, 1 - 1e-9)
    mu = np.log(c_safe / (1 - c_safe)) + chi * (1 - 2 * c)
    return lap @ (mu - lap @ c)


def rate_jacobian(t, c):
    c_safe = np.clip(c, 1e-9, 1 - 1e-9)
    return lap @ (np.diag(1 / (c_safe * (1 - c_safe)) - 2 * chi) - lap)


def evolve(start):
    run = solve_ivp(rate, (0, 500), start, method="BDF", jac=rate_jacobian,
                    rtol=1e-6, atol=1e-9, t_eval=[500])
    assert run.success
    end = run.y[:, -1]
    assert abs(end.mean() - start.mean()) < 1e-6
    return end


def layer_energy(c):
    return h * np.sum(g(c) / RT + 0.5 * ((np.roll(c, -1) - c) / h)**2)


noise = np.random.default_rng(1).uniform(-0.02, 0.02, n)
noise -= noise.mean()
end_outside = evolve(x0 + noise)
end_inside = evolve(0.30 + noise)
position = (np.arange(n) - n / 2) * h
seed = 0.6 * np.exp(-position**2 / (2 * 2.0**2))
seed += x0 - seed.mean()
end_seed = evolve(seed)
assert np.ptp(end_outside) < 1e-5
assert np.ptp(end_inside) > 0.5
assert end_seed.max() > 0.9 > seed.max()
assert layer_energy(end_seed) < layer_energy(np.full(n, x0))
# interface energy in units R T ell / molar volume, checked on the relaxed layer
wall = quad(lambda c: math.sqrt(max(0.0, 2 * (g(c) - g(x_bin)) / RT)),
            x_bin, 1 - x_bin)[0]
wall_layer = 0.5 * (layer_energy(end_seed) - length * g(x_bin) / RT)
assert abs(wall_layer / wall - 1) < 0.02


# ---------- critical nucleus with a diffuse interface ----------
def critical_nucleus(mean):
    """Barrier, half-height radius, centre composition, identity residual."""
    def f(c):
        return (chi * c * (1 - c) + c * math.log(c)
                + (1 - c) * math.log(1 - c))

    def df(c):
        return math.log(c / (1 - c)) + chi * (1 - 2 * c)

    f_mean, df_mean = f(mean), df(mean)

    def excess(c):
        return f(c) - f_mean - df_mean * (c - mean)

    def ode(r, y):
        c = min(max(y[0], 1e-9), 1 - 1e-9)
        return [y[1], df(c) - df_mean - 2 * y[1] / r,
                r * r * y[1]**2, r * r * excess(c)]

    def passes(r, y):
        return y[0] - mean

    def turns(r, y):
        return y[1]

    passes.terminal, passes.direction = True, -1
    turns.terminal, turns.direction = True, 1

    def shoot(centre, dense=False):
        r = 1e-3
        force = df(centre) - df_mean
        start = [centre + force * r * r / 6, force * r / 3, 0.0, 0.0]
        return solve_ivp(ode, (r, 60), start, method="DOP853", rtol=1e-9,
                         atol=1e-12, events=(passes, turns),
                         dense_output=dense)

    low = brentq(excess, x_spin, 0.9)
    high = brentq(lambda c: df(c) - df_mean, 1 - x_spin, 1 - 1e-12)
    for _ in range(42):
        centre = 0.5 * (low + high)
        if len(shoot(centre).t_events[1]):
            low = centre
        else:
            high = centre
    run = shoot(low, dense=True)
    gradient, bulk = run.y[2, -1], run.y[3, -1]
    half = 0.5 * (low + mean)
    radius = brentq(lambda r: run.sol(r)[0] - half, run.t[0], run.t[-1])
    residual = abs(bulk + gradient / 6) / gradient
    return 4 * math.pi * (gradient / 2 + bulk), radius, low, residual


action, radius_ell, centre_x, residual = critical_nucleus(x0)
action_near = critical_nucleus(0.14)[0]
assert residual < 1e-4
assert 0 < action_near < action
ell = sigma * molar_volume / (RT * wall)
barrier_diffuse = action * ell**3 * N_A / molar_volume
barrier_near = action_near * ell**3 * N_A / molar_volume

# ---------- sharp-interface nucleus and finite precipitates ----------
drive_volume = drive / molar_volume
r_sharp = 2 * sigma / drive_volume
barrier_sharp = 16 * math.pi * sigma**3 / (3 * drive_volume**2) / (k_B * T)


def sharp_cost(r_nm):
    r = r_nm * 1e-9
    return (4 * math.pi * r**2 * sigma
            - 4 / 3 * math.pi * r**3 * drive_volume) / (k_B * T)


top = minimize_scalar(lambda r: -sharp_cost(r), method="bounded",
                      bounds=(0.01, 3e9 * sigma / drive_volume))
assert abs(-top.fun / barrier_sharp - 1) < 1e-6
assert abs(top.x * 1e-9 / r_sharp - 1) < 1e-3
r_even = 3 * sigma * molar_volume * rich_share / gain
cell_moles = 4 / 3 * math.pi * r_even**3 / rich_share / molar_volume
assert abs(4 * math.pi * r_even**2 * sigma / (cell_moles * gain) - 1) < 1e-9
net_gain = gain - 3 * sigma * molar_volume * rich_share / (film / 2)

# ---------- printed numbers ----------
print(f"interaction: {omega/1e3:.1f} kJ/mol; temperature: {T:.0f} K")
print(f"R T: {RT:.1f} J/mol; interaction/(R T): {chi:.4f}")
print(f"critical temperature: {T_crit:.0f} K")
print(f"spinodal mole fractions: {x_spin:.4f} and {1-x_spin:.4f}")
print(f"binodal mole fractions: {x_bin:.4f} and {1-x_bin:.4f}")
print(f"binodal from convex hull: {hull_left:.4f} and {hull_right:.4f}")
print(f"curvature g'' at x=0.10: {curv:.0f} J/mol")
print(f"slope g' at x=0.10: {slope(x0):.1f} J/mol")
print(f"g at x=0.10: {g(x0):.1f} J/mol")
print(f"g at binodal: {g(x_bin):.1f} J/mol")
print(f"gain on full separation: {gain:.1f} J/mol")
print(f"gain from brute-force search: {g(x0)-split[best]:.1f} J/mol")
print(f"mole share of HfO2-rich phase: {rich_share:.4f}")
print(f"rich composition needed for a gain: {x_cross:.4f}")
print(f"composition of largest tangent drop: {x_nuc:.4f}")
print(f"largest tangent drop: {drive:.0f} J/mol")
print(f"x=0.10 metastable from {T_low:.0f} K to {T_high:.0f} K")
print(f"x=0.10 metastable at 1273 K for interaction "
      f"{w_low/1e3:.2f} to {w_high/1e3:.2f} kJ/mol")
print(f"curvature at {T_use:.0f} K, x=0.10: {curv_use:.0f} J/mol")
print(f"asymmetry putting x=0.10 on spinodal: {asym_limit/1e3:.2f} kJ/mol")
for asym, (b_edge, s_edge) in asym_edges.items():
    print(f"asymmetry {asym/1e3:+.0f} kJ/mol: left binodal {b_edge:.4f}, "
          f"left spinodal {s_edge:.4f}")
print(f"assumed crystallization gain: {crystal_gain/1e3:.0f} kJ/mol")
print(f"solubility limit against crystalline HfO2: {x_sol:.5f}")
print(f"noise, initial peak-to-peak: {np.ptp(noise):.4f}")
print(f"noise at mean 0.10, final peak-to-peak: {np.ptp(end_outside):.1e}")
print(f"noise at mean 0.30, final peak-to-peak: {np.ptp(end_inside):.3f}")
print(f"large seed at mean 0.10, peak: {seed.max():.3f} initially, "
      f"{end_seed.max():.3f} finally")
print(f"reduced interface energy: {wall:.4f} (integral), "
      f"{wall_layer:.4f} (relaxed layer)")
print(f"assumed interface energy: {sigma:.2f} J/m2; "
      f"molar volume: {molar_volume*1e6:.0f} cm3/mol")
print(f"gradient length: {ell*1e9:.3f} nm")
print(f"sharp nucleus: radius {r_sharp*1e9:.3f} nm, "
      f"barrier {barrier_sharp:.2f} kT")
print(f"diffuse nucleus: half-height radius {radius_ell*ell*1e9:.3f} nm, "
      f"barrier {barrier_diffuse:.2f} kT")
print(f"diffuse nucleus centre composition: {centre_x:.4f}")
print(f"scaling-identity residual of diffuse nucleus: {residual:.1e}")
print(f"diffuse barrier at x=0.14: {barrier_near:.2f} kT")
print(f"break-even precipitate radius at binodal compositions: {r_even*1e9:.2f} nm")
print(f"film thickness: {film*1e9:.1f} nm")
print(f"net gain at binodal compositions, film-wide sphere: {net_gain:.1f} J/mol")
print("ALL CHECKS PASSED")
```

It prints:

```
interaction: 40.0 kJ/mol; temperature: 1273 K
R T: 10584.3 J/mol; interaction/(R T): 3.7792
critical temperature: 2405 K
spinodal mole fractions: 0.1569 and 0.8431
binodal mole fractions: 0.0273 and 0.9727
binodal from convex hull: 0.0273 and 0.9727
curvature g'' at x=0.10: 37603 J/mol
slope g' at x=0.10: 8743.9 J/mol
g at x=0.10: 159.2 J/mol
g at binodal: -263.3 J/mol
gain on full separation: 422.5 J/mol
gain from brute-force search: 422.5 J/mol
mole share of HfO2-rich phase: 0.0769
rich composition needed for a gain: 0.3138
composition of largest tangent drop: 0.9893
largest tangent drop: 8138 J/mol
x=0.10 metastable from 866 K to 1752 K
x=0.10 metastable at 1273 K for interaction 29.07 to 58.80 kJ/mol
curvature at 400 K, x=0.10: -43047 J/mol
asymmetry putting x=0.10 on spinodal: 7.83 kJ/mol
asymmetry -5 kJ/mol: left binodal 0.0446, left spinodal 0.2144
asymmetry +5 kJ/mol: left binodal 0.0162, left spinodal 0.1163
assumed crystallization gain: 30 kJ/mol
solubility limit against crystalline HfO2: 0.00136
noise, initial peak-to-peak: 0.0397
noise at mean 0.10, final peak-to-peak: 9.0e-10
noise at mean 0.30, final peak-to-peak: 0.945
large seed at mean 0.10, peak: 0.637 initially, 0.972 finally
reduced interface energy: 0.5045 (integral), 0.5019 (relaxed layer)
assumed interface energy: 0.10 J/m2; molar volume: 25 cm3/mol
gradient length: 0.468 nm
sharp nucleus: radius 0.614 nm, barrier 9.00 kT
diffuse nucleus: half-height radius 0.595 nm, barrier 2.31 kT
diffuse nucleus centre composition: 0.6564
scaling-identity residual of diffuse nucleus: 4.5e-10
diffuse barrier at x=0.14: 0.20 kT
break-even precipitate radius at binodal compositions: 1.36 nm
film thickness: 4.0 nm
net gain at binodal compositions, film-wide sphere: 134.1 J/mol
ALL CHECKS PASSED
```
